# Read's Depletion Cylinder Around a Charged Dislocation: test program

```python
# Result under test: a dislocation with line charge -e*f/a in a semiconductor
# with net ionized donor density N is neutralized by a depleted cylinder of
# radius R = sqrt(f/(pi*a*N)).
# a: spacing of core sites; f: fraction holding one extra electron;
# d = a/f: spacing of line charges; eps: permittivity;
# L = sqrt(eps*k*T/(e^2*N)): Debye length; phi: potential, zero in the bulk.
# Model: isolated straight line, fully ionized dopants, no holes, given f.
import numpy as np
from scipy.constants import e, k, epsilon_0, pi
from scipy.integrate import solve_bvp
from scipy.optimize import brentq

site_spacing = 0.4e-9
filled_fraction = 0.1
doping = 1.0e21
relative_permittivity = 16.0
eps = relative_permittivity * epsilon_0
charge_spacing = site_spacing / filled_fraction


def read_radius(density):
    return np.sqrt(filled_fraction / (pi * site_spacing * density))


def debye_length(density, temperature):
    return np.sqrt(eps * k * temperature / (e**2 * density))


R = read_radius(doping)


def depletion_potential(r):
    return -(e * doping / (2 * eps)) * (
        R**2 * np.log(R / r) - (R**2 - r**2) / 2)


print(f"Core-site spacing a = {site_spacing*1e9:.3f} nm")
print(f"Filled fraction f = {filled_fraction:.3f}")
print(f"Net doping N = {doping:.3e} m^-3")
print(f"Relative permittivity = {relative_permittivity:.1f}")
print(f"Line-charge spacing d = {charge_spacing*1e9:.3f} nm")
print(f"Line charge = {-e/charge_spacing:.4e} C/m")
print(f"Read radius R = {R:.4e} m = {R*1e9:.2f} nm")
print(f"Cylinder cross-section = {pi*R**2:.4e} m^2")
print(f"R/d = {R/charge_spacing:.2f}")
print(f"Dopants in a slice of length R = {pi*R**3*doping:.2f}")
for density in (1e20, 1e22):
    print(f"R at N = {density:.0e} m^-3: {read_radius(density)*1e9:.2f} nm")

# Count random point donors outward until they balance the line charges.
rng = np.random.default_rng(12345)


def counted_radii(number_of_charges, trials):
    length = number_of_charges * charge_spacing
    side = 4 * R
    radii = []
    for _ in range(trials):
        count = rng.poisson(doping * length * side**2)
        x, y = rng.uniform(-side / 2, side / 2, (2, count))
        ordered = np.sort(np.hypot(x, y))
        radii.append(ordered[number_of_charges - 1])
    return np.array(radii)


long_slice = counted_radii(1000, 400)
assert abs(long_slice.mean() / R - 1) < 0.005
slice_charges = int(round(R / charge_spacing))
short_slice = counted_radii(slice_charges, 4000)
spread = short_slice.std() / short_slice.mean()
predicted_spread = 1 / (2 * np.sqrt(slice_charges))
assert abs(spread / predicted_spread - 1) < 0.10
print(f"Mean counted radius, 1000 charges = {long_slice.mean()*1e9:.2f} nm")
print(f"Charges in short random slice M = {slice_charges}")
print(f"Counted relative radius spread = {100*spread:.2f} %")
print(f"Predicted relative radius spread = {100*predicted_spread:.2f} %")

# Superpose Coulomb potentials of infinite charged filaments over the disk.
gauss_x, gauss_w = np.polynomial.legendre.leggauss(80)
angles = (np.arange(4000) + 0.5) * 2 * pi / 4000


def superposed_potential(r):
    edges = [0.0, r, R] if r < R else [0.0, R]
    disk_integral = 0.0
    for low, high in zip(edges[:-1], edges[1:]):
        source = (high + low) / 2 + (high - low) / 2 * gauss_x
        weight = (high - low) / 2 * gauss_w
        distance2 = (r**2 + source[:, None]**2
                     - 2 * r * source[:, None] * np.cos(angles))
        mean_log = 0.5 * np.log(distance2 / R**2).mean(axis=1)
        disk_integral += np.sum(weight * 2 * pi * source * mean_log)
    line_part = np.log(r / R) / charge_spacing
    return e / (2 * pi * eps) * (line_part - doping * disk_integral)


potential_scale = e / (2 * pi * eps * charge_spacing)
print(f"Potential scale e*N*R^2/(2*eps) = {potential_scale*1e3:.3f} mV")
for fraction in (0.1, 0.5, 0.8):
    direct = superposed_potential(fraction * R)
    formula = depletion_potential(fraction * R)
    assert abs(direct - formula) < 1e-4 * potential_scale
    print(f"Potential at r/R = {fraction:.1f}: {formula*1e3:.3f} mV")
for fraction in (1.5, 3.0):
    assert abs(superposed_potential(fraction * R)) < 1e-4 * potential_scale
barrier = -depletion_potential(charge_spacing)
print(f"Depletion barrier at r = d: {barrier*1e3:.2f} meV")

# Radial field of equally spaced charges, directly opposite one charge.
index = np.arange(-20000, 20001)
field_excess = {}
for multiple in (0.5, 1.0, 2.0):
    ratio = 0.5 * multiple**2 * np.sum((multiple**2 + index**2)**-1.5)
    field_excess[multiple] = ratio - 1
    print(f"Field excess over line at r/d = {multiple:.1f}: "
          f"{100*(ratio-1):.4f} %")
assert abs(field_excess[1.0]) < 0.02
assert abs(field_excess[2.0]) < 1e-4


# Nonlinear Poisson-Boltzmann problem in t = ln(r/L), u = e*phi/(k*T).
def thermal_profile(temperature):
    L = debye_length(doping, temperature)
    S = R / L
    inner = 0.01 * S
    outer = S + 15
    t = np.linspace(np.log(inner), np.log(outer), 500)
    s = np.exp(t)
    guess = np.where(s < S, -0.5 * (S**2 * np.log(S / s)
                                    - (S**2 - s**2) / 2), 0.0)
    slope = np.where(s < S, (S**2 - s**2) / 2, 0.0)

    def equations(t, y):
        electrons = np.exp(np.minimum(y[0], 50))
        return np.vstack((y[1], -np.exp(2 * t) * (1 - electrons)))

    def boundaries(left, right):
        return np.array([left[1] - (S**2 - inner**2) / 2, right[0]])

    solution = solve_bvp(equations, boundaries, t, np.vstack((guess, slope)),
                         tol=1e-6, max_nodes=50000)
    assert solution.success, solution.message
    fine_t = np.linspace(t[0], t[-1], 20001)
    u = solution.sol(fine_t)[0]
    area = inner**2 + 2 * np.trapezoid(-np.expm1(u) * np.exp(2*fine_t),
                                       fine_t) if hasattr(np, "trapezoid") \
        else inner**2 + 2 * np.trapz(-np.expm1(u) * np.exp(2*fine_t), fine_t)

    def radius_at_density(level):
        root = brentq(lambda z: solution.sol(z)[0] - np.log(level),
                      t[0], t[-1])
        return L * np.exp(root)

    core_u = solution.sol(np.log(charge_spacing / L))[0]
    return (L, L * np.sqrt(area), radius_at_density(0.5),
            radius_at_density(0.9) - radius_at_density(0.1),
            -core_u * k * temperature / e)


half_errors = []
widths = []
for temperature in (300.0, 100.0, 30.0, 10.0):
    L, area_radius, half, width, thermal_barrier = thermal_profile(temperature)
    assert abs(area_radius / R - 1) < 1e-3
    assert abs(thermal_barrier - barrier) < 1.5 * k * temperature / e
    sharpness = filled_fraction * e**2 / (
        pi * eps * site_spacing * k * temperature)
    for density in (1e20, 1e21, 1e22):
        direct = (read_radius(density) / debye_length(density, temperature))**2
        assert abs(direct / sharpness - 1) < 1e-12
    half_errors.append(abs(half / R - 1))
    widths.append(width / R)
    print(f"T = {temperature:.0f} K: L = {L*1e9:.2f} nm, "
          f"R^2/L^2 = {sharpness:.3f}")
    print(f"  equivalent-area radius = {area_radius*1e9:.2f} nm")
    print(f"  half-density radius = {half*1e9:.2f} nm, "
          f"10-90% width = {width*1e9:.2f} nm")
    print(f"  barrier at r = d: {thermal_barrier*1e3:.2f} meV, "
          f"kT = {k*temperature/e*1e3:.3f} meV")
assert np.all(np.diff(half_errors) < 0)
assert np.all(np.diff(widths) < 0)
assert half_errors[-1] < 0.04

print("all tests passed")
```

Output:

```
Core-site spacing a = 0.400 nm
Filled fraction f = 0.100
Net doping N = 1.000e+21 m^-3
Relative permittivity = 16.0
Line-charge spacing d = 4.000 nm
Line charge = -4.0054e-11 C/m
Read radius R = 2.8209e-07 m = 282.09 nm
Cylinder cross-section = 2.5000e-13 m^2
R/d = 70.52
Dopants in a slice of length R = 70.52
R at N = 1e+20 m^-3: 892.06 nm
R at N = 1e+22 m^-3: 89.21 nm
Mean counted radius, 1000 charges = 282.65 nm
Charges in short random slice M = 71
Counted relative radius spread = 5.81 %
Predicted relative radius spread = 5.93 %
Potential scale e*N*R^2/(2*eps) = 44.999 mV
Potential at r/R = 0.1: -81.339 mV
Potential at r/R = 0.5: -14.316 mV
Potential at r/R = 0.8: -1.941 mV
Depletion barrier at r = d: 169.02 meV
Field excess over line at r/d = 0.5: 22.6166 %
Field excess over line at r/d = 1.0: 1.2435 %
Field excess over line at r/d = 2.0: 0.0032 %
T = 300 K: L = 151.19 nm, R^2/L^2 = 3.481
  equivalent-area radius = 282.09 nm
  half-density radius = 199.48 nm, 10-90% width = 374.64 nm
  barrier at r = d: 184.55 meV, kT = 25.852 meV
T = 100 K: L = 87.29 nm, R^2/L^2 = 10.444
  equivalent-area radius = 282.09 nm
  half-density radius = 245.98 nm, 10-90% width = 252.57 nm
  barrier at r = d: 175.57 meV, kT = 8.617 meV
T = 30 K: L = 47.81 nm, R^2/L^2 = 34.813
  equivalent-area radius = 282.09 nm
  half-density radius = 267.28 nm, 10-90% width = 149.94 nm
  barrier at r = d: 171.26 meV, kT = 2.585 meV
T = 10 K: L = 27.60 nm, R^2/L^2 = 104.438
  equivalent-area radius = 282.09 nm
  half-density radius = 275.19 nm, 10-90% width = 90.05 nm
  barrier at r = d: 169.81 meV, kT = 0.862 meV
all tests passed
```
